Chirality, Berry phase π and Landau levels of monolayer graphene: margin comments on limits and scales

THE LINES UNDER COMMENT

One valley and one spin are described by H = v(σxπx + σyπy), with π = p + eA, electron charge −e (e > 0) and a uniform field B > 0 along +z. Interactions, disorder and spin splitting are left out. At B = 0, p = ħk, θ is the polar angle of k, and the band s = ±1 has energy sħvk and spinor u = (1, s exp(iθ))/√2. The lines are:

(a) The squared overlap of two states in one band is cos²(δ/2), where δ is the angle between their wavevectors.
(b) The Berry phase around the Dirac point is π, modulo 2π.
(c) The k-space area enclosed at a Landau level is S = 2π|n|eB/ħ, with no offset 1/2.
(d) E_n = sgn(n) v√(2ħeB|n|), with n = 0, ±1, ±2, ...

For numbers, v = 10⁶ m/s is assumed, so every number below that contains v belongs to this model. The conditions are T = 300 K and B = 30 T.


COMMENT 1, on (a): the two ends of the angle scale

The amplitude is ⟨u(θ)|u(θ+δ)⟩ = (1 + exp(iδ))/2 = exp(iδ/2) cos(δ/2). Its modulus gives (a); its phase is needed in Comment 2.

Small turn, δ → 0: cos²(δ/2) = 1 − δ²/4 + δ⁴/48 − ...
Near reversal, δ = π − η with η → 0: cos²(δ/2) = η²/4 − η⁴/48 + ...

The overlap passes 1/2 at δ = π/2, which separates the two regimes. At δ = π it vanishes, so a scalar potential that acts equally on both spinor components has no first-order matrix element from k to −k within the valley.


COMMENT 2, on (b): why the phase does not depend on the size of the loop

Put N ≥ 3 equally spaced states on a circle around the Dirac point. Each neighbouring overlap is exp(iπ/N) cos(π/N), so the closed product is

exp(iπ) cosᴺ(π/N) = −cosᴺ(π/N).

With the convention γ = −arg(product), γ = −π, which equals π modulo 2π. The phase is the same for every N ≥ 3. The discretisation enters through the modulus alone, which tends to 1 as 1 − π²/(2N).

Dimensional analysis gives the independence of radius. At B = 0 the model contains ħ, v and k, and these form no dimensionless group. A dimensionless phase therefore cannot vary with k. In the other valley the spinor winds the opposite way; γ changes sign and is again π modulo 2π.


COMMENT 3, on (c): what the phase fixes and what it leaves open

The Lorentz force drives an electron in the upper band counterclockwise in k-space. With the magnetic length l = √(ħ/(eB)), its canonical action divided by ħ is Sl². The two turning points supply the 1/2 in the quantisation rule

Sl² + γ = 2π(n + 1/2).   (1)

Setting γ = π gives Sl² = 2πn, which is (c). Since γ is known modulo 2π, the rule leaves open whether the list starts at n = 0 or n = 1. The operator algebra settles this.

From [πx, πy] = −iħeB follows

H² = v²(πx² + πy² + ħeBσz).

The eigenvalues of πx² + πy² are ħeB(2j + 1), j = 0, 1, 2, ... Hence H²/v² equals 2ħeB(j + 1) on the upper component and 2ħeBj on the lower one. Zero occurs once, on the lower component, so n = 0 exists. For n ≥ 1 both components contribute, and because σz anticommutes with H, the energies come in pairs ±E. This is (d). Inserting it in S = πE²/(ħv)² returns (c).


COMMENT 4, on (d): one energy scale, one thermal ratio

The quantities ħ, v and eB form one energy, ħv/l, up to a pure factor. Dimensional analysis thus gives E_n = C_n ħv/l, and Comment 3 supplies C_n = √(2n) for n ≥ 0. The spacing from n = 0 to n = 1 is

ε = v√(2ħeB).

It doubles when B is quadrupled. With temperature added there is one dimensionless ratio,

x = ε/(k_B T), proportional to v√B/T.

In the chosen setting:

l = 4.68 nm
ε = 199 meV
k_B T = 25.9 meV
x = 7.69

The crossover x = 1 can be reached by changing one parameter while the other two are held fixed:

field: B₁ = (k_B T)²/(2ħev²) = 0.508 T
temperature: T₁ = ε/k_B = 2310 K
velocity: v₁ = k_B T/√(2ħeB) = 1.30 × 10⁵ m/s

The last line measures how much the comparison depends on the assumed velocity: the spacing exceeds k_B T for every v above v₁.

The missing offset matters here. If γ were 0 with the same dispersion, (1) would give energies ε√(n + 1/2), and the first spacing would be (√(3/2) − √(1/2))ε = 103 meV.


COMMENT 5, on the comparison with k_B T: occupation of n = 1

At charge neutrality the mirror symmetry of the spectrum puts the chemical potential at zero. The occupation of n = 1 is then f = 1/(exp(x) + 1).

Cold or strong-field side, x → ∞: f = exp(−x) − exp(−2x) + ...
Hot or weak-field side, x → 0: f = 1/2 − x/4 + x³/48 − ...

For the setting, f = 4.58 × 10⁻⁴. The level n = 0 has occupation 1/2 at every x.


COMMENT 6, on the level n = 0: how the weak-field limit forgets the field

Each Landau level holds 1/(2πl²) states per area. Count half of the n = 0 states as electron states and half as hole states. The thermal electron density is then M/(2πl²), with

M(x) = 1/4 + Σ 1/(exp(x√n) + 1), summed over n = 1, 2, 3, ...

Strong field, x → ∞: M = 1/4 + exp(−x) + exp(−√2 x) + ... The constant comes from the level n = 0. For the setting, the levels above it add 4.79 × 10⁻⁴.

Weak field, x → 0: the Euler–Maclaurin expansion for a smooth, rapidly decreasing function g(x√n), with Taylor coefficients g_k, reads

Σ g(x√n) = (2/x²) ∫ u g(u) du + Σ g_k ζ(−k/2) xᵏ,

where the integral runs from 0 to ∞, n starts at 1, k starts at 0, and the last series is asymptotic. Here g(u) = 1/(exp(u) + 1), the integral is π²/12, g₀ = 1/2 and g₁ = −1/4. Since ζ(0) = −1/2, the k = 0 term is −1/4 and cancels the share of the level n = 0. What remains is

M = π²/(6x²) + cx + ..., c = −ζ(−1/2)/4 = 0.0520.

The first term gives the density π(k_B T)²/(24ħ²v²), in which B has dropped out. It equals the zero-field density for one valley and one spin. The second term raises it by the relative amount 6cx³/π², which scales as B^(3/2)/T³.

The leading forms 1/4 and π²/(6x²) meet at x = π√(2/3) = 2.57. At the given temperature this means B = 3.34 T, so the chosen field lies on the strong-field side. The density there is 1.82 × 10¹¹ cm⁻², against 2.02 × 10¹⁰ cm⁻² at zero field, for one valley and one spin.


COMMENT 7, on large n: return of the classical frequency

For n ≥ 0 the spacing to the next level is

E_{n+1} − E_n = ε(√(n+1) − √n) = ε/(√(n+1) + √n).

At n = 0 this is ε. For n → ∞ it is (ε/(2√n))(1 − 1/(4n) + ...). The leading part equals ħω with ω = eBv²/E_n, the cyclotron frequency at energy E_n. The two leading forms ε and ε/(2√n) meet at n = 1/4, so every level from n = 1 on lies on the large-n side of that crossing.

A second crossover is thermal. The spacing equals k_B T when √(n+1) + √n = x. Its reciprocal gives √(n+1) − √n = 1/x, and subtraction yields, for x ≥ 1,

n_T = (x − 1/x)²/4 = 14.3.

Thus the spacings that start at n = 0 to 14 exceed k_B T in the setting, and those above do not.


COMMENT 8, on "no offset": a mass changes the Berry phase but not the areas

Add −Δσz to H, with Δ > 0. The square of the new Hamiltonian is H² + Δ², and the n = 0 state on the lower component moves to +Δ. The upper branch becomes

E_n = √(Δ² + nε²), n = 0, 1, 2, ...

At B = 0 the upper band has E = √(Δ² + ħ²v²k²), hence S = π(E² − Δ²)/(ħv)², and the levels still obey Sl² = 2πn. Yet in a gauge smooth at k = 0 the Berry phase is now

γ = π(1 − Δ/E).

For ħvk ≫ Δ it is π − πΔ/(ħvk) + ...; for ħvk ≪ Δ it is πħ²v²k²/(2Δ²) + ... It passes π/2 at E = 2Δ, where ħvk = √3 Δ.

The orbital magnetic moment reconciles these statements. The Berry curvature is Ω = (dγ/dk)/(2πk) = ħ²v²Δ/(2E³). For two bands at mirror energies ±E, the upper band has moment m = eEΩ/ħ, and the field shifts its energy by −mB. To first order, a level at energy E therefore follows the band contour at E + mB, whose area is S + (dS/dE)mB. The extra phase is

l²(dS/dE)mB = πΔ/E.

It replaces exactly what γ has lost, and (1) again gives Sl² = 2πn.

The first spacing on this branch is √(Δ² + ε²) − Δ, with the limits

Δ ≪ ε: ε − Δ + Δ²/(2ε) − ...
Δ ≫ ε: ε²/(2Δ) − ε⁴/(8Δ³) + ...

The second leading term is ħeB/m* with m* = Δ/v², so the scaling changes from √B to B. The leading forms meet at Δ = ε/2 = 99.4 meV, where the spacing is (√5 − 1)ε/2 = 123 meV. The spacing falls to k_B T at

Δ = (ε² − (k_B T)²)/(2k_B T) = 751 meV.

For Δ = 0 the comparison is that of Comment 4: the spacing from n = 0 to n = 1 is 7.69 times k_B T.